How fast does an electron in GaAs emit a polar optical phonon?

**Question.** An electron in the conduction band of GaAs has enough kinetic energy to create an optical phonon. How long does it take, on average, before it does so, and how does this time depend on the electron's energy, the temperature and the properties of the crystal?

**Answer.** A few tenths of a picosecond or somewhat less: about 0.2 ps in a cold crystal and 0.15 ps at room temperature, once the electron is well above the threshold energy. The scale is 1/(αω), where ω is the angular frequency of the phonon and α is a pure number measuring how strongly the electron is coupled to the lattice. Just above threshold the time is much longer, because the emission rate starts from zero there. The derivation below gives the scale, the pure number that multiplies it, and the energy dependence.

**The model and its inputs**

GaAs is partly ionic. In a longitudinal optical vibration the two kinds of ion move against each other and set up an electric field, which acts on the electron. We treat these phonons as having one energy ħω at all the wave vectors that matter, and the electron as free with an effective mass m, so that its energy above the band edge is

E = ħ²k²/(2m).

The final states are taken to be empty, and no other electrons screen the field. The time τ is the inverse of the emission rate at a fixed electron energy. Absorption of phonons already present is a separate process and is not counted in it. In a warm crystal, absorption can lift an electron from just above threshold to an energy where emission is faster, so the actual wait there is shorter than τ.

The inputs are rough values for GaAs: m = 0.067 electron masses, ħω = 36 meV, and two dielectric constants, ε_∞ = 11 and ε_s = 13. The first describes screening by the bound electrons alone, when the ions have no time to move. The second is the static value, when the ions respond too. Their difference is what the lattice contributes, and it fixes the coupling.

**How strong is the coupling?**

In a crystal of volume V, the phonons and their interaction with an electron at position r are described by

H = Σ_q ħω b_q†b_q + Σ_q M_q (b_q + b_{−q}†) exp(iq·r).

Here b_q† creates a phonon of wave vector q, the zero-point energy is dropped, and M_q is real and depends only on the length of q. To find M_q, hold two electrons fixed at r₁ and r₂ and ask how the lattice changes their repulsion. Define ρ_q = exp(iq·r₁) + exp(iq·r₂). Renaming q as −q in the creation term, and using ρ_{−q} = ρ_q*, we get

H = Σ_q [ħω b_q†b_q + M_q(ρ_q b_q + ρ_q* b_q†)].

Completing the square in each term gives

H = Σ_q ħω (b_q† + M_qρ_q/ħω)(b_q + M_qρ_q*/ħω) − Σ_q M_q²|ρ_q|²/ħω.

Adding a number to b_q leaves its commutator with b_q† unchanged, so the first sum is again a set of oscillators with lowest energy zero. The second sum is the energy gained by letting the lattice relax. Since

|ρ_q|² = 2 + 2cos[q·(r₁ − r₂)],

the constant 2 belongs to the two electrons separately, and the part that depends on their separation r = r₁ − r₂ is

U_lattice = −Σ_q (2M_q²/ħω) cos(q·r).

Diagonalizing a pair of modes numerically, with one and with two charges present, confirms this energy.

The same quantity follows from electrostatics. With the ions frozen, the repulsion is e²/(4πε₀ε_∞r); with the ions relaxed, it is e²/(4πε₀ε_s r). The lattice therefore contributes

U_lattice = −[e²/(4πε₀r)] (1/ε_∞ − 1/ε_s).

To compare the two expressions we need the Coulomb potential as a sum over waves:

1/(4πr) = (1/V) Σ_q cos(q·r)/q².

This holds because applying −∇² to the right side removes the 1/q² and leaves (1/V)Σ_q cos(q·r), the delta function of a point charge, as Poisson's equation requires. (The term q = 0 is a constant and is omitted.) Matching the two forms of U_lattice wave by wave gives

2M_q²/ħω = e²(1/ε_∞ − 1/ε_s)/(ε₀Vq²),

and therefore

M_q² = C/(Vq²), C = e²ħω(1/ε_∞ − 1/ε_s)/(2ε₀).

This is the Fröhlich coupling. It favours small q, since a long-wavelength polarization produces a large potential.

**The coupling as a pure number**

The mass and the frequency define a length,

L = √[ħ/(2mω)],

at which ħ²/(2mL²) = ħω. For our inputs L = 3.97 nm, well above the spacing of the atoms, which supports treating the lattice as a continuous medium. The Fröhlich constant is

α = [e²/(4πε₀ħ)] √[m/(2ħω)] (1/ε_∞ − 1/ε_s).

Because √[m/(2ħω)]/ħ = 1/(2Lħω), this is the same as

α = e²(1/ε_∞ − 1/ε_s)/(8πε₀Lħω).

So α is half the ratio of the lattice part of the Coulomb energy at distance L to the phonon energy. Solving for e²(1/ε_∞ − 1/ε_s)/ε₀ = 8παLħω and inserting it in C gives

C = 4πα(ħω)²L.

The numbers are 1/11 − 1/13 = 0.01399, α = 0.070 and ω = 5.47 × 10¹³ s⁻¹. The inverse frequency is 1/ω = 0.0183 ps, and dividing by α gives the first estimate,

1/(αω) = 0.0183 ps/0.0704 = 0.26 ps.

The lattice vibrates quickly, but the coupling is weak, so emission takes longer than 1/ω by a factor of order 1/α.

**The emission rate**

For weak coupling, Fermi's golden rule gives the rate as 2π/ħ times the squared matrix element, summed over final states that conserve energy. Emission raises a mode from n to n + 1 quanta, and its creation operator contributes the factor √(n+1), or n + 1 when squared. In thermal equilibrium the probability of n quanta is proportional to zⁿ, with z = exp(−ħω/k_BT). From Σzⁿ = 1/(1−z) and Σnzⁿ = z/(1−z)², the mean number is

N = z/(1−z) = 1/[exp(ħω/k_BT) − 1],

and the mean of n + 1 is N + 1. If q now denotes the wave vector of the emitted phonon, the electron goes from k to k − q, and

1/τ = (2π/ħ) Σ_q [C(N+1)/(Vq²)] δ(E_{k−q} + ħω − E_k).

Let μ be the cosine of the angle between k and q. The argument of the delta function is

ħ²q²/(2m) − ħ²kqμ/m + ħω.

It vanishes at

μ₀ = q/(2k) + mω/(ħkq),

and its slope in μ has magnitude ħ²kq/m. The integral over μ is therefore m/(ħ²kq) when μ₀ is at most 1, and zero otherwise. Multiplying μ₀ ≤ 1 by 2kq and using 2mω/ħ = k²ħω/E gives

q² − 2kq + k²ħω/E ≤ 0,

so that q lies between

q₋ = k[1 − √(1 − ħω/E)] and q₊ = k[1 + √(1 − ħω/E)].

These limits are real only if E ≥ ħω, which is the threshold. Replacing the sum by V/(2π)³ times an integral, with volume element 2πq²dq dμ, we find

1/τ = (2π/ħ) · [2π/(2π)³] · C(N+1) · [m/(ħ²k)] ∫dq/q
= [C(N+1)m/(2πħ³k)] ln(q₊/q₋).

The q² of the volume element has cancelled the 1/q² of the coupling, and the remaining 1/q came from the delta function. Inserting C gives the prefactor 2αω(N+1)·mωL/(ħk). Since mω/ħ = 1/(2L²), this equals αω(N+1)/(kL). Finally (kL)² = E/(ħω), so

1/τ = αω(N+1) √(ħω/E) ln(q₊/q₋).

Write x = E/(ħω) and s = √(1 − 1/x). Then

q₊/q₋ = (1+s)/(1−s) = (1+s)²/(1−s²) = x(1+s)² = [√x + √(x−1)]²,

whose logarithm is 2 arcosh√x. The result is

1/τ = 2αω(N+1) arcosh(√x)/√x, x = E/(ħω) > 1.

It was tested against a direct integration over the directions of the final electron, and against a sum over all phonons in which a narrow Gaussian replaced the delta function.

**One electron followed through**

Take E = 72 meV, twice the phonon energy, so x = 2. Then k = √2/L = 0.356 nm⁻¹, and the emitted phonon has a wave number between

q₋ = 0.3558 × (1 − 0.707) = 0.104 nm⁻¹ and q₊ = 0.3558 × (1 + 0.707) = 0.607 nm⁻¹.

The logarithm of their ratio is 1.763. At zero temperature, where N = 0,

1/τ = 0.0704 × 5.469 × 10¹³ s⁻¹ × 1.763/√2 = 4.80 × 10¹² s⁻¹,

or τ = 0.21 ps. At 300 K the phonon number is N = 0.331, the rate is larger by the factor 1.331, and τ = 0.16 ps.

**How does the time depend on energy?**

Close to threshold put x = 1 + d with d small. If u = arcosh√x, then sinh²u = x − 1 = d, so u ≈ √d and

1/τ ≈ 2αω(N+1) √(E/ħω − 1).

The square root is the density of final states: the electron is left with almost no kinetic energy, and few states are available there. The coupling itself stays finite, since q₋ and q₊ both approach k. In the cold crystal the formula gives 2.5 ps at 36.1 meV, 0.79 ps at 37 meV, 0.42 ps at 40 meV and 0.26 ps at 50 meV.

Far above threshold, √x + √(x−1) approaches 2√x, and

1/τ ≈ αω(N+1) ln(4x)/√x.

The rate now falls, but slowly. A faster electron has a smaller factor 1/√x, while the range of allowed q grows and the logarithm with it. At 300 meV, x = 8.33 and this limit gives 0.26 ps × 2.887/3.507 = 0.214 ps, against 0.218 ps from the full formula.

Between the two limits there is a maximum. With √x = cosh u, the energy dependence is u/cosh u, and its derivative vanishes when cosh u = u sinh u, or

u tanh u = 1.

The left side grows steadily from zero for positive u, so there is one solution, u = 1.200. It gives x = cosh²u = 3.28, an energy of 118 meV, and a largest rate of

(1/τ)_max = 1.33 αω(N+1).

The shortest time is thus 0.260 ps/1.326 = 0.196 ps in the cold crystal and 0.147 ps at 300 K. A direct numerical search for the maximum agrees. Around it the curve is flat: from 100 to 300 meV the cold time stays between 0.196 and 0.218 ps. The time has already come down to twice its shortest value 4.7 meV above threshold. This is why one number can serve as an estimate over most of the range, though not at its lower edge.

**How does it depend on the crystal and the temperature?**

At a fixed ratio E/(ħω), the rate is proportional to αω(N+1). Since α contains √(m/ω),

1/τ ∝ (1/ε_∞ − 1/ε_s) √(mω) (N+1).

With the other quantities held fixed, a heavier electron or a larger difference of inverse dielectric constants makes emission faster. The effect of the phonon frequency depends on temperature, because N contains ω too. In a cold crystal the rate grows as √ω, but when k_BT is much larger than ħω, N + 1 is close to k_BT/(ħω) and the rate falls as 1/√ω. At a fixed energy E far above threshold there is a further factor √(ħω/E), and apart from the logarithm the rate goes as (1/ε_∞ − 1/ε_s)(N+1)ω√(m/E).

Temperature enters this model through N + 1 alone. When k_BT is much smaller than ħω, N is exponentially small and the emission is spontaneous. When k_BT is much larger, N + 1 approaches k_BT/(ħω) and the time falls as 1/T. Room temperature lies between these limits: the phonons already present speed up emission by a third.

**What does this time mean for transport?**

Each emission removes 36 meV. At 100 meV in the cold crystal this takes 0.197 ps on average, so the electron loses energy at about 36/0.197, or 180 meV per picosecond.

The loss of forward momentum is slower than the emission rate suggests, because small q is favoured. One emission removes a fraction qμ₀/k of the forward momentum. From the expression for μ₀, and with mω/(ħk²) = 1/(2x),

qμ₀/k = q²/(2k²) + 1/(2x).

The emitted phonons are distributed as dq/q between q₋ and q₊, so the mean of q² is (q₊² − q₋²)/[2 ln(q₊/q₋)] = 2k²s/ln(q₊/q₋). The mean fraction lost is

s/ln(q₊/q₋) + 1/(2x).

At threshold the logarithm tends to 2s and the fraction to 1/2 + 1/2 = 1, as it must when the electron is left at rest. For the electron at 72 meV it is 0.707/1.763 + 0.25 = 0.65. Its forward momentum is therefore lost at 0.65 of the emission rate, which corresponds to 0.208/0.65 = 0.32 ps. Thus τ should not be put directly into a mobility formula as the momentum relaxation time.

**How far can the estimate be trusted?**

The largest uncertainty within the model comes from the dielectric constants. They enter through a small difference, so a modest error in either is magnified. Changing ε_s from 13 to 12.5 lowers α to 0.055 and lengthens the shortest cold time to 0.25 ps; changing it to 13.5 raises α to 0.085 and shortens the time to 0.16 ps. A shift of 4% in ε_s moves α by roughly 20%. The order of magnitude is safe, but the second digit depends on the inputs.

The golden rule is the leading order in α. It needs the electron to live for many radians of the lattice vibration, that is, 1/(ωτ) much less than 1. The largest values from emission alone are 0.09 in the cold crystal and 0.12 at 300 K; absorption also ends the state, and with it included the value at 300 K reaches about 0.16. As a further test, the quantum state of an electron at 108 meV, coupled to all states with one emitted phonon, was followed in time at zero temperature. Its decay rate was 0.966 of the golden-rule value. With α reduced fivefold the ratio became 0.993, so the deviation shrank from 3.4% to 0.7%, as expected of a correction proportional to α. States with two or more phonons were left out, so this checks the golden rule within that restriction and is not a full solution of the coupled problem. In particular, the coupling here lowers the energy of the initial state but not that of the final states. This accounts for most of the 3.4%: if the final states are lowered by αħω as well, the ratio is within 0.3% of one. The 3.4% is therefore not a measure of the golden rule's error in the full problem.

Very near threshold the condition is stricter, because the coupling also shifts the electron's energy. For an electron at rest, second-order perturbation theory gives

ΔE = −Σ_q M_q²/[ħω + ħ²q²/(2m)]
= −[C/(2π²ħω)] ∫₀^∞ dq/(1 + q²L²)
= −C/(4πħωL) = −αħω,

where the integral is π/(2L). This is about −2.5 meV. If the shift were the same at every k, it would only move the band edge, from which E is measured, and the threshold would stay where it is. But the shift depends on k. For an electron at E = ħω, where k = 1/L, the denominator becomes ħ²|k − q|²/(2m). The integral of 1/(q²|k − q|²) over all q is π³/k, and the shift is −C/(8ħωL) = −(π/2)αħω, or about −4.0 meV. The difference between the two shifts, about 1.4 meV, is not small compared with the few meV over which the rate rises, so the 2.5 ps found 0.1 meV above threshold is a value of the leading-order formula and not a dependable prediction.

The real band is not parabolic, and this matters more as the energy rises. With a nonparabolicity of about 0.6 eV⁻¹, the cold time at 300 meV falls from 0.218 to about 0.20 ps, and the fastest emission moves from 118 to roughly 150 meV, while the shortest time hardly changes. The times are thus good to about 10% on this account, but the position of the flat maximum belongs to the parabolic model. At roughly 0.3 eV the electron can begin to scatter into other valleys of the band. In a doped sample, already near 10¹⁷ cm⁻³, where the screening wave number at 300 K (about 0.07 nm⁻¹) is comparable with q₋, mobile electrons screen the polarization field and couple to the phonons, and occupied final states block part of the emission. Each of these cases needs a different calculation. For a single electron between about 50 and 300 meV the estimate applies, and the numerical output below lists the times at both temperatures.

Calculated quantities

```
Effective mass (rough input): 0.067 electron masses
Phonon energy (rough input): 36 meV
High-frequency dielectric constant (rough input): 11
Static dielectric constant (rough input): 13
Difference of inverse constants: 0.01399
Phonon angular frequency omega: 5.469e+13 1/s
Inverse frequency 1/omega: 0.0183 ps
Froehlich constant alpha: 0.0704
Quick estimate 1/(alpha omega): 0.260 ps
Phonon length L: 3.97 nm
Temperature of the warm case: 300 K
Phonon number N at 300 K: 0.331
Example electron energy: 72 meV
Example wave number k: 0.3558 1/nm
Smallest phonon wave number: 0.1042 1/nm
Largest phonon wave number: 0.6074 1/nm
Logarithm ln(q_high/q_low): 1.7627
Example rate at 0 K: 4.798e+12 1/s
Example time at 0 K: 0.208 ps
Example rate at 300 K: 6.384e+12 1/s
Example time at 300 K: 0.157 ps
E =  36.1 meV: time 2.469 ps at 0 K, 1.856 ps at 300 K
E =  37.0 meV: time 0.794 ps at 0 K, 0.597 ps at 300 K
E =  40.0 meV: time 0.418 ps at 0 K, 0.314 ps at 300 K
E =  50.0 meV: time 0.260 ps at 0 K, 0.195 ps at 300 K
E = 100.0 meV: time 0.197 ps at 0 K, 0.148 ps at 300 K
E = 150.0 meV: time 0.198 ps at 0 K, 0.149 ps at 300 K
E = 200.0 meV: time 0.204 ps at 0 K, 0.153 ps at 300 K
E = 300.0 meV: time 0.218 ps at 0 K, 0.164 ps at 300 K
Root of u tanh(u) = 1: 1.1997
Energy of fastest emission / phonon energy: 3.277
Energy of fastest emission: 118 meV
Largest rate / (alpha omega (N+1)): 1.3255
Shortest time at 0 K: 0.196 ps
Shortest time at 300 K: 0.147 ps
Excess over threshold where time is twice the shortest: 4.7 meV
Static constant 12.5: alpha 0.0549, shortest time at 0 K 0.251 ps
Static constant 13.5: alpha 0.0847, shortest time at 0 K 0.163 ps
Largest 1/(omega tau) at 0 K: 0.093
Largest 1/(omega tau) at 300 K: 0.124
Energy in the decay test: 108 meV
Evolved rate / golden rule, full alpha, 0 K: 0.966
Evolved rate / golden rule, alpha/5, 0 K: 0.993
```
